# Boundary-layer correction to the diffraction orders of an EUV absorber mask

## Problem

A reflective EUV mask carries a periodic tantalum-based absorber, modelled as an opaque film with one opening per period. Oblique illumination makes one edge of the opening shadowed and the other lit. Represent each edge by a narrow strip of complex excess reflection. Find the change of every diffraction order, interpret its real and imaginary parts, and calculate the focus shift of a three-beam image.

## Premises and conventions

1. The lines run along $y$, the period along $x$ is $p$, and the opening is $-w/2<x<w/2$ with $0<w<p$. The plane of incidence is $xz$ and the electric field lies along $y$, so the fields of different orders add as scalars. The time factor is $e^{-i\omega t}$.
2. The incident light travels towards $+x$ as it descends. The absorber left of the opening therefore shades the edge at $-w/2$ (shadowed edge, index 1), and the absorber wall at $+w/2$ faces the light (lit edge, index 2).
3. The reflected field is divided by the transverse phase factor of the incident wave. The remaining envelope is $t(x)$, and the amplitude of order $m$ is
$$A_m=\frac1p\int_{\text{period}}t(x)\,e^{-2\pi i m x/p}\,dx .$$
4. The thin-mask (Kirchhoff) envelope is 1 in the opening and 0 on the absorber.
5. The edge correction adds $\delta t_1$ and $\delta t_2$ in strips of width $b$ centred on the two edges. The strips do not overlap, and their parameters do not depend on $m$ or $w$.

Define the edge strengths $s_j=b\,\delta t_j$, which are complex lengths, and $\theta_m=\pi m w/p$.

## Solution

### Step 1. Thin-mask orders

For $m\neq0$,
$$F_m=\frac1p\int_{-w/2}^{w/2}e^{-2\pi i m x/p}\,dx=\frac{\sin\theta_m}{\pi m},\qquad F_0=\frac wp .$$

### Step 2. Contribution of the strips

A strip centred at $x_j$ contributes
$$\frac{\delta t_j}{p}\int_{x_j-b/2}^{x_j+b/2}e^{-2\pi i m x/p}\,dx=\frac{s_j}{p}\,e^{-2\pi i m x_j/p}\,\frac{\sin u_m}{u_m},\qquad u_m=\frac{\pi m b}{p}.$$

Since $\sin u\ge u-u^3/6$ for $u\ge0$, the last factor differs from 1 by at most $u_m^2/6$. For narrow strips, $|u_m|\ll1$, it is replaced by 1. With $x_1=-w/2$ and $x_2=w/2$, the change of order $m$ is
$$G_m=\frac1p\left(s_1e^{i\theta_m}+s_2e^{-i\theta_m}\right)
=\frac1p\left[(s_1+s_2)\cos\theta_m+i(s_1-s_2)\sin\theta_m\right].$$

For equal edges, $\delta t_1=\delta t_2=\delta t$, this becomes
$$\boxed{G_m=\frac{2b\,\delta t}{p}\cos\frac{\pi m w}{p}}$$

Unequal edges add the sine term.

### Step 3. The real part is an edge bias

Move the edges of the thin mask outwards by small real distances $e_1$ and $e_2$. The integrand at each edge is multiplied by the added width, so to first order
$$\delta F_m=\frac1p\left(e_1e^{i\theta_m}+e_2e^{-i\theta_m}\right).$$

This equals $G_m$ with $s_j=e_j$. Hence $\operatorname{Re}s_j$ is the outward displacement of edge $j$. The opening widens by $\operatorname{Re}(s_1+s_2)$, and its centre moves by $\operatorname{Re}(s_2-s_1)/2$.

### Step 4. Phases and amplitudes of the orders

Write $s_1+s_2=\Sigma'+i\Sigma''$ and $s_1-s_2=D'+iD''$. Where $\sin\theta_m\ne0$ and $m\neq 0$, division of $G_m$ by $F_m$ gives
$$\frac{G_m}{F_m}=\frac{\pi m}{p}\left[(\Sigma'\cot\theta_m-D'')+i(\Sigma''\cot\theta_m+D')\right],\qquad
\frac{G_0}{F_0}=\frac{\Sigma'+i\Sigma''}{w}.$$

For $|G_m/F_m|\ll1$, $\ln(1+G_m/F_m)= G_m/F_m$ to first order. The real part is then the relative change of modulus and the imaginary part is the change of phase.

The product $m\cot\theta_m$ is even in $m$. Thus $\Sigma''$ gives equal phases to orders $+m$ and $-m$. The phase from $D'$ is proportional to $m$, which is the lateral shift found in Step 3. The term in $D''$ changes the moduli of $+m$ and $-m$ in opposite senses.

### Step 5. Three-beam image

Let a clear, aberration-free pupil centred on order 0 pass orders $0,\pm1$ with equal weight. The illumination is a single plane wave. The lateral reduction is $M$, and $x$ remains in mask scale, so the wafer position is $x/M$. Let $z$ be the wafer's displacement along the propagation direction from the thin mask's best focus. With $k=2\pi/\lambda$ and $\sin\beta=\lambda M/p$, orders $\pm1$ acquire, relative to order 0, the phase
$$\psi=-kz(1-\cos\beta).$$

With $\kappa=2\pi/p$, the image field is
$$E=A_0+e^{i\psi}\left(A_1e^{i\kappa x}+A_{-1}e^{-i\kappa x}\right),\qquad A_m=F_m+G_m .$$

In $|E|^2$ the fundamental is $2\operatorname{Re}(Ce^{i\kappa x})$, where
$$C=e^{i\psi}A_1A_0^*+e^{-i\psi}A_0A_{-1}^* .$$

Set $A_0=|A_0|e^{i\varphi_0}$ and $A_{\pm1}=\bar a(1\pm\varepsilon)e^{i(\varphi_e\pm\varphi_o)}$, with $\bar a>0$ and $|\varepsilon|<1$. Substitution gives
$$C=2|A_0|\bar a\,e^{i\varphi_o}(\cos\chi+i\varepsilon\sin\chi),\qquad \chi=\psi+\varphi_e-\varphi_0 .$$

**Best focus.** Because $|C|^2$ is proportional to $1-(1-\varepsilon^2)\sin^2\chi$, the fundamental is largest at $\chi=0$. Therefore $\psi=\varphi_0-\varphi_e$ and
$$z^*=-\frac{\varphi_0-\varphi_e}{k(1-\cos\beta)} .$$

Step 4 gives, to first order, $\varphi_0=\Sigma''/w$ and $\varphi_e=(\pi\Sigma''/p)\cot\theta_1$. Hence
$$\boxed{z^*=-\frac{\lambda\,\operatorname{Im}(s_1+s_2)}{2\pi(1-\cos\beta)}\left[\frac1w-\frac{\pi}{p}\cot\frac{\pi w}{p}\right]}$$

The bracket equals $(1-\theta_1\cot\theta_1)/w$. It is positive for $0<\theta_1<\pi$: below $\pi/2$, $\tan\theta_1>\theta_1$, and from $\pi/2$ onwards $\cot\theta_1\le0$. A nonzero $\operatorname{Im}(s_1+s_2)$ therefore shifts the focus.

**Image position.** The fundamental peaks where $\kappa x=-\arg C$, so for $|\chi|<\pi/2$
$$\kappa x=-\varphi_o-\arctan(\varepsilon\tan\chi).$$

Step 4 gives $\varphi_o=\pi D'/p$ and $\varepsilon=-\pi D''/p$ to first order. At best focus $x=-D'/2$, in agreement with Step 3. Since $d\chi/dz=-k(1-\cos\beta)$, the wafer position changes through focus at the rate
$$\frac{d(x/M)}{dz}=-\frac{k(1-\cos\beta)}{2M}\operatorname{Im}(s_1-s_2).$$

Unequal imaginary strengths thus make the image move sideways with defocus.

### Step 6. Perimeter-to-area scaling

Consider a rectangular opening $w\times h$ with the same strength $s=b\,\delta t$ on all four edges. A frame of width $b$ centred on its boundary has area
$$(w+b)(h+b)-(w-b)(h-b)=2b(w+h)=b\times\text{perimeter}.$$

Order 0 is proportional to the integral of $t$ over the mask, so
$$\frac{G_0}{F_0}=s\,\frac{\text{perimeter}}{\text{area}} .$$

For $h\to\infty$ this becomes $2s/w$, the line result with equal edges.

This scaling belongs to order 0. For a higher order of the line pattern with equal edges, $G_m/F_m=(2s/w)\,\theta_m\cot\theta_m$, which approaches the same value as $\theta_m\to0$. Where $\sin\theta_m=0$ with $m\ne0$, $F_m$ vanishes while $G_m=\pm2s/p$, so no finite relative correction exists.

## Numerical illustration

The wavelength is 13.5 nm, the reduction is 4, the numerical aperture is 0.33, and the wafer pitch is 48 nm. The mask period is then 192 nm, and the mask opening is 84 nm wide. Here $\sin\beta$ = 0.281, which lies inside the pupil, while $2\sin\beta$ lies outside. Orders $0,\pm1$ form the image.

The strip width is an assumed 4 nm. The excess reflections are also assumed model parameters:

| Edge | $\operatorname{Re}\delta t$ | $\operatorname{Im}\delta t$ | $\operatorname{Re}s$ (nm) | $\operatorname{Im}s$ (nm) |
|---|---:|---:|---:|---:|
| 1, shadowed | −0.8 | 0.6 | −3.20 | 2.40 |
| 2, lit | −0.3 | 0.4 | −1.20 | 1.60 |

**Narrow-strip condition.** For $m=1$, the bound $u_1^2/6$ is 7.14 × 10⁻⁴.

**Bias.** The mask opening changes effectively by −4.40 nm. Its centre moves by 1.00 nm towards the lit edge, which is 0.250 nm on the wafer.

**Order 0.** The modulus of the relative correction, $|s_1+s_2|/w$, is 0.0708.

**Phases.** To first order, $\varphi_0$ = 0.0476 rad and $\varphi_e$ = 0.0130 rad.

**Focus.** Inserting their difference gives

$z^*$ = **−1.84 nm**.

The negative sign places best focus nearer the projection optics. If the phases are taken from the complete sums $F_m+G_m$ without expanding the logarithm, the same three-beam condition gives −1.99 nm. The two values differ by less than a tenth of the latter.

**Sideways motion.** The first-order rate is −1.88 pm of wafer position per nm of defocus. These values describe the model absorber with the assumed edge strengths.